**Test of the w ↔ P−w ambiguity in grating scattering**

The program tests that rectangular lines of width w and P−w, with period P, equal height h and equal contrast, have the same Born intensity in every order n ≠ 0. It integrates the scattering amplitude numerically and asserts agreement with the derived formula, the sign reversal for irregular edges, and the equality for upright trapezoids of mean width w and P−w. A scan over all widths, with the intensity scale unknown, returns 12 nm and 20 nm for P = 32 nm. Rounded tops break the equality: about 14% rms misfit remains after width and scale are refitted with height and corner radius fixed. A coupled-wave solver, asserted to conserve energy in a lossless case, sizes multiple scattering for 17 keV X-rays. The two widths then differ by 0.04% in order 1 and by about 1% in order 5 at normal incidence, and the order-1 difference is asserted to grow in proportion to the contrast. The direct beam differs by only 4.2 × 10⁻⁵, whereas the reflectance at 633 nm is 0.27 for 12 nm lines and 0.35 for 20 nm lines. The silicon constants are rough typical values.

## Verification by program

```python
# Result under test: in the first Born approximation, gratings of period P with
# rectangular lines of width w and of width P-w (same height h, same contrast)
# have equal intensities in every diffraction order n except n = 0.
# Symbols: qx = 2 pi n / P, qz = vertical momentum transfer, lengths in nm.
# Amplitude per period: A_n = (1/P) * integral of density * exp(-i(qx x + qz z)).
# A rigorous coupled-wave solver (electric field along the lines) sizes the
# multiple scattering that the Born approximation leaves out.
import numpy as np
from scipy import constants as const
from scipy.linalg import toeplitz
from scipy.optimize import minimize_scalar

period, width, height = 32.0, 12.0, 100.0
other = period - width
orders = np.arange(1, 6)
gx, gwx = np.polynomial.legendre.leggauss(40)
gz, gwz = np.polynomial.legendre.leggauss(200)


def segment_amplitude(segments, cell, q):
    """Quadrature of exp(-iqx) over the filled segments, divided by the cell."""
    total = 0.0
    for a, b in segments:
        x = 0.5 * (a + b) + 0.5 * (b - a) * gx
        total += 0.5 * (b - a) * np.sum(gwx * np.exp(-1j * q * x))
    return total / cell


def line_amplitude(width_of_z, n, qz):
    """Two-dimensional quadrature over a symmetric line with width w(z)."""
    z = 0.5 * height * (gz + 1)
    half = 0.5 * width_of_z(z)
    phase = np.exp(-2j * np.pi * n / period * half[:, None] * gx[None, :])
    inner = half * (phase @ gwx)
    return 0.5 * height * np.sum(gwz * inner * np.exp(-1j * qz * z)) / period


# --- Born intensities from the definition, lines placed at arbitrary positions
def born_intensity(w, start, n):
    q = 2 * np.pi * n / period
    return abs(segment_amplitude([(start, start + w)], period, q)) ** 2


table = [(n, born_intensity(width, 1.3, n), born_intensity(other, 4.9, n))
         for n in range(6)]
for n, i_a, i_b in table[1:]:
    formula = (np.sin(np.pi * n * width / period) / (np.pi * n)) ** 2
    assert abs(i_a - formula) < 1e-13 and abs(i_b - formula) < 1e-13
assert table[0][2] / table[0][1] > 2
ratio21 = table[2][1] / table[1][1]
assert abs(ratio21 - np.cos(np.pi * width / period) ** 2) < 1e-12

# --- vertical walls: height factor at nonzero qz
for n in orders:
    for qz in (0.03, 0.1):
        exact = line_amplitude(lambda z: width + 0 * z, n, qz)
        formula = (np.sin(np.pi * n * width / period) / (np.pi * n) * height
                   * np.sinc(qz * height / 2 / np.pi))
        assert abs(abs(exact) - abs(formula)) < 1e-10

# --- irregular edges: lines and spaces of an 8-period cell
rng = np.random.default_rng(3)
cell = 8 * period
left = np.arange(8) * period + 5 + rng.uniform(-2, 2, 8)
right = left + width + rng.uniform(-2, 2, 8)
lines = list(zip(left, right))
spaces = list(zip(right, np.append(left[1:], left[0] + cell)))
for m in range(1, 41):
    q = 2 * np.pi * m / cell
    assert abs(segment_amplitude(lines, cell, q)
               + segment_amplitude(spaces, cell, q)) < 1e-12

# --- blind scan over all widths, unknown intensity scale
data = np.array([row[1] for row in table[1:]])
data = data / data.sum()
grid = np.arange(1, 3200) * 0.01
model = (np.sin(np.pi * np.outer(grid, orders) / period) / orders) ** 2
model /= model.sum(axis=1)[:, None]
solutions = grid[np.sum((model - data) ** 2, axis=1) < 1e-12]
assert len(solutions) == 2 and np.allclose(solutions, [width, other])

# --- upright trapezoids of mean width w and P-w, same wall taper
taper_deg = 2.0
slope = 2 * np.tan(np.radians(taper_deg))


def trapezoid(mean):
    return lambda z: mean - slope * (z - height / 2)


for n in orders:
    for qz in (0.0, 0.04, 0.1):
        i_a = abs(line_amplitude(trapezoid(width), n, qz)) ** 2
        i_b = abs(line_amplitude(trapezoid(other), n, qz)) ** 2
        assert abs(i_a - i_b) < 1e-9 * height ** 2

# --- rounded top corners: partner has feet; same rounding no longer fits
radius = 5.0


def rounded(w):
    def profile(z):
        up = np.clip(z - (height - radius), 0, radius)
        return w - 2 * (radius - np.sqrt(radius ** 2 - up ** 2))
    return profile


def footed(z):
    return period - rounded(width)(height - z)


def log_pattern(profile):
    logs = np.array([np.log(abs(line_amplitude(profile, n, qz)) ** 2)
                     for n in orders for qz in (0.0, 0.1)])
    return logs - logs.mean()


target = log_pattern(rounded(width))
assert np.max(abs(log_pattern(footed) - target)) < 1e-8


def misfit(w):
    return np.sqrt(np.mean((log_pattern(rounded(w)) - target) ** 2))


refit = minimize_scalar(misfit, bounds=(18.5, 21.5), method="bounded",
                        options={"xatol": 1e-5})
assert refit.fun > 1e-3 and misfit(width) < 1e-12


# --- rigorous coupled-wave solver
def diffraction(w, wavelength, eps_line, eps_sub, tilt_deg=0.0, top=40):
    """Return transmitted and reflected efficiencies of orders -top..top."""
    k = 2 * np.pi / wavelength
    m = np.arange(-top, top + 1)
    size = len(m)
    kx = k * np.sin(np.radians(tilt_deg)) + 2 * np.pi * m / period
    d = np.arange(size)
    coef = (eps_line - 1) * w / period * np.sinc(d * w / period)
    coef = coef.astype(complex)
    coef[0] += 1
    matrix = k ** 2 * toeplitz(coef, coef) - np.diag(kx ** 2)
    values, modes = np.linalg.eig(matrix)
    beta = np.sqrt(values.astype(complex))
    beta = np.where(beta.imag < 0, -beta, beta)
    decay = np.exp(1j * beta * height)
    kz_in = np.sqrt((k ** 2 - kx ** 2).astype(complex))
    kz_out = np.sqrt((k ** 2 * eps_sub - kx ** 2).astype(complex))
    slopes = modes * beta
    in_w, out_w = kz_in[:, None] * modes, kz_out[:, None] * modes
    system = np.block([[in_w + slopes, (in_w - slopes) * decay],
                       [(out_w - slopes) * decay, out_w + slopes]])
    source = np.zeros(2 * size, complex)
    source[top] = 2 * kz_in[top]
    solution = np.linalg.solve(system, source)
    down, upward = solution[:size], solution[size:]
    trans = modes @ (decay * down + upward)
    refl = modes @ (down + decay * upward)
    refl[top] -= 1
    norm = kz_in[top].real
    return (abs(trans) ** 2 * kz_out.real / norm,
            abs(refl) ** 2 * kz_in.real / norm)


t_eff, r_eff = diffraction(width, 20.0, 4.0, 2.25, 7.0, 20)
assert abs(t_eff.sum() + r_eff.sum() - 1) < 1e-9

# --- X-ray example: rough silicon values
energy_kev = 17.0
electron_density = 700.0      # electrons per nm^3, rough
attenuation_nm = 0.6e6        # attenuation length, rough
wavelength = const.h * const.c / (energy_kev * 1e3 * const.e) * 1e9
r_e = const.physical_constants["classical electron radius"][0] * 1e9
k_x = 2 * np.pi / wavelength
delta = r_e * wavelength ** 2 * electron_density / (2 * np.pi)
contrast = -2 * delta + 1j / (attenuation_nm * k_x)
phase_shift = k_x * delta * height


def xray(w, scale=1.0, tilt=0.0, top=40):
    return diffraction(w, wavelength, 1 + scale * contrast, 1.0, tilt, top)[0]


def born_efficiency(w, n, tilt):
    kx0 = k_x * np.sin(np.radians(tilt))
    kz0 = np.sqrt(k_x ** 2 - kx0 ** 2)
    kzn = np.sqrt(k_x ** 2 - (kx0 + 2 * np.pi * n / period) ** 2)
    c_n = abs(contrast) * abs(np.sin(np.pi * n * w / period)) / (np.pi * n)
    thick = height * np.sinc((kz0 - kzn) * height / 2 / np.pi)
    return (k_x ** 2 * c_n * thick / (2 * kzn)) ** 2 * kzn / kz0


tilt = 10.0
differences = {}
first_eff = {}
for angle in (0.0, tilt):
    eff_a, eff_b = xray(width, tilt=angle), xray(other, tilt=angle)
    differences[angle] = abs(eff_b[41:46] / eff_a[41:46] - 1)
    first_eff[angle] = (eff_a[41], eff_b[41], born_efficiency(width, 1, angle))
    for value in first_eff[angle][:2]:
        assert abs(value / first_eff[angle][2] - 1) < 0.02
    assert differences[angle][0] < 0.02


def first_order_gap(scale, top=40):
    return xray(other, scale, 0.0, top)[top + 1] / xray(
        width, scale, 0.0, top)[top + 1] - 1


gap1, gap3 = first_order_gap(1.0), first_order_gap(3.0)
assert abs(gap3 / gap1 / 3 - 1) < 0.15          # linear in contrast
assert abs(first_order_gap(1.0, 60) / gap1 - 1) < 0.05   # converged

# --- direct beam: only the mean absorption tells the widths apart
direct_gap = np.log(xray(width)[40] / xray(other)[40])
mean_thickness = height * (period - 2 * width) / period
assert abs(direct_gap / (mean_thickness / attenuation_nm) - 1) < 0.05

# --- optical reflectance: wavelength far above the period
light_nm = 633.0
index_si = 3.9 + 0.02j        # rough
eps_si = index_si ** 2


def film_reflectance(w):
    """Uniform film with averaged permittivity and its (P/wavelength)^2 term."""
    f = w / period
    eps = 1 + f * (eps_si - 1) + (np.pi ** 2 / 3) * (
        period / light_nm * f * (1 - f) * (eps_si - 1)) ** 2
    n1 = np.sqrt(eps)
    r01, r12 = (1 - n1) / (1 + n1), (n1 - index_si) / (n1 + index_si)
    turn = np.exp(4j * np.pi * n1 * height / light_nm)
    return abs((r01 + r12 * turn) / (1 + r01 * r12 * turn)) ** 2


reflect = {w: diffraction(w, light_nm, eps_si, eps_si)[1][40]
           for w in (width, other)}
for w in reflect:
    assert abs(reflect[w] - film_reflectance(w)) < 0.02
assert abs(reflect[width] - reflect[other]) > 0.03

# --- printed numbers
print(f"period P = {period:.0f} nm, height h = {height:.0f} nm")
print(f"line widths compared: {width:.0f} nm and {other:.0f} nm")
print("Born |A_n|^2 at qz=0, unit contrast and height (dimensionless):")
for n, i_a, i_b in table:
    print(f"  order {n}: w={width:.0f} nm {i_a:.6f}, w={other:.0f} nm {i_b:.6f}")
print(f"ratio I2/I1 = {ratio21:.6f}")
print("widths found by blind scan (nm):", np.round(solutions, 2))
print(f"wall taper tested = {taper_deg:.1f} deg from vertical: still ambiguous")
print(f"corner radius = {radius:.1f} nm")
print(f"rounded tops: best wrong-branch width = {refit.x:.3f} nm")
print(f"rounded tops: rms intensity misfit left = {100*refit.fun:.2f} %")
print(f"photon energy = {energy_kev:.0f} keV, wavelength = {wavelength:.5f} nm")
print(f"electron density (rough) = {electron_density:.0f} per nm^3")
print(f"attenuation length (rough) = {attenuation_nm/1e6:.1f} mm")
print(f"index decrement delta = {delta:.3e}")
print(f"phase shift through a line = {phase_shift:.5f} rad")
for angle in (0.0, tilt):
    a, b, born = first_eff[angle]
    print(f"tilt {angle:.0f} deg, order 1 efficiency: Born {born:.5e}")
    print(f"  rigorous w={width:.0f} nm {a:.5e}, w={other:.0f} nm {b:.5e}")
    print("  relative difference of widths, orders 1-5 (%):",
          np.array2string(100 * differences[angle], precision=3))
print(f"order 1 gap, contrast x3 over x1 = {gap3/gap1:.3f}")
print(f"direct beam relative difference = {direct_gap:.3e}")
print(f"equivalent silicon thickness = {mean_thickness:.1f} nm")
print(f"light wavelength = {light_nm:.0f} nm, silicon index (rough) = {index_si}")
for w in (width, other):
    print(f"reflectance w={w:.0f} nm: rigorous {reflect[w]:.4f}, "
          f"averaged film {film_reflectance(w):.4f}")
print("tests ok")
```

Running it gives:

```
period P = 32 nm, height h = 100 nm
line widths compared: 12 nm and 20 nm
Born |A_n|^2 at qz=0, unit contrast and height (dimensionless):
  order 0: w=12 nm 0.140625, w=20 nm 0.390625
  order 1: w=12 nm 0.086483, w=20 nm 0.086483
  order 2: w=12 nm 0.012665, w=20 nm 0.012665
  order 3: w=12 nm 0.001649, w=20 nm 0.001649
  order 4: w=12 nm 0.006333, w=20 nm 0.006333
  order 5: w=12 nm 0.000594, w=20 nm 0.000594
ratio I2/I1 = 0.146447
widths found by blind scan (nm): [12. 20.]
wall taper tested = 2.0 deg from vertical: still ambiguous
corner radius = 5.0 nm
rounded tops: best wrong-branch width = 20.003 nm
rounded tops: rms intensity misfit left = 14.01 %
photon energy = 17 keV, wavelength = 0.07293 nm
electron density (rough) = 700 per nm^3
attenuation length (rough) = 0.6 mm
index decrement delta = 1.670e-06
phase shift through a line = 0.01439 rad
tilt 0 deg, order 1 efficiency: Born 1.78988e-05
  rigorous w=12 nm 1.78936e-05, w=20 nm 1.79003e-05
  relative difference of widths, orders 1-5 (%): [3.749e-02 1.800e-01 6.493e-01 2.810e-06 1.048e+00]
tilt 10 deg, order 1 efficiency: Born 5.90072e-06
  rigorous w=12 nm 5.90054e-06, w=20 nm 5.89982e-06
  relative difference of widths, orders 1-5 (%): [0.012 0.047 0.139 0.039 0.08 ]
order 1 gap, contrast x3 over x1 = 3.001
direct beam relative difference = 4.168e-05
equivalent silicon thickness = 25.0 nm
light wavelength = 633 nm, silicon index (rough) = (3.9+0.02j)
reflectance w=12 nm: rigorous 0.2695, averaged film 0.2696
reflectance w=20 nm: rigorous 0.3477, averaged film 0.3478
tests ok
```
